# Bloch's stopping logarithm and its classical Bohr limit: a numerical check

```python
"""Result under test: Bloch's stopping logarithm
    L_Bloch = ln(2 m v^2/I) + psi(1) - Re psi(1 + i eta)
tends to Bohr's classical logarithm
    L_Bohr = ln(2 exp(-gamma) xi),   2 exp(-gamma) = 1.1229...
for eta >> 1.  Stopping power S = 4 pi q^2 e^4 n_e L/(m v^2).
Symbols: q projectile charge number, v speed, u = v/v0 (v0 Bohr velocity),
eta = q/u, I = hbar*omega oscillator energy, xi = m v^3/(q e^2 omega),
y = 2 m v^2/I, n_e electron density, b impact parameter.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import digamma, exp1, gammaincc, k0, k1, eval_legendre
from pyscf import gto, scf

EULER = np.euler_gamma
BOHR_FACTOR = 2 * math.exp(-EULER)


def bloch_shift(eta):
    return float(-EULER - digamma(1 + 1j * eta).real)


# Fourier components of the Coulomb force of a passing charge
for x in (0.3, 1.0, 2.5):
    across = quad(lambda s: (1 + s * s) ** -1.5, 0, np.inf,
                  weight='cos', wvar=x)[0]
    along = quad(lambda s: s * (1 + s * s) ** -1.5, 0, np.inf,
                 weight='sin', wvar=x)[0]
    assert abs(across - x * k1(x)) < 1e-6
    assert abs(along - x * k0(x)) < 1e-6
    far = quad(lambda z: z * (k0(z) ** 2 + k1(z) ** 2), x, 40)[0]
    assert abs(far - x * k0(x) * k1(x)) < 1e-7
x_small = 1e-3
assert abs(x_small * k0(x_small) * k1(x_small)
           - math.log(2 / x_small) + EULER) < 1e-4

# Transport cross section (k = 1): angular quadrature against phase-shift sum
phases = np.array([0.9, -0.4, 0.7, 0.2, 0.0])
cosines, weights = np.polynomial.legendre.leggauss(30)
amplitude = sum((2 * l + 1) * np.exp(1j * d) * np.sin(d)
                * eval_legendre(l, cosines) for l, d in enumerate(phases))
by_angle = 2 * np.pi * np.sum(weights * (1 - cosines) * abs(amplitude) ** 2)
by_phase = 4 * np.pi * np.sum(np.arange(1, 5) * np.sin(np.diff(phases)) ** 2)
assert abs(by_angle - by_phase) < 1e-10

# Coulomb phase differences from direct integration of the radial equation
eta_test, ells = -2.5, np.arange(4)
rho_start, rho_end = 0.01, 600.0


def radial_rhs(rho, state):
    wave, slope = state[:4], state[4:]
    curvature = ells * (ells + 1) / rho ** 2 + 2 * eta_test / rho - 1
    return np.concatenate((slope, curvature * wave))


start = np.concatenate((np.ones(4),
                        (ells + 1) / rho_start + eta_test / (ells + 1)))
radial = solve_ivp(radial_rhs, (rho_start, rho_end), start,
                   method='DOP853', rtol=1e-8, atol=1e-8)
assert radial.success
local_k = np.sqrt(1 - 2 * eta_test / rho_end
                  - ells * (ells + 1) / rho_end ** 2)
angle = np.arctan2(local_k * radial.y[:4, -1], radial.y[4:, -1])
found = np.cos(angle[:-1] - angle[1:]) ** 2
expected = eta_test ** 2 / ((ells[:-1] + 1) ** 2 + eta_test ** 2)
phase_error = np.max(abs(found - expected))
assert phase_error < 0.02  # finite end radius leaves errors of order l/rho

# Partial-wave sum against digamma, then its large-eta expansion
n = np.arange(1, 1000001, dtype=float)
for eta in (0.3, 1.0, 5.0, 20.0):
    explicit = np.sum(n / (n * n + eta * eta) - 1 / n)
    assert abs(explicit - bloch_shift(eta)) < 1e-8
for eta in (2.0, 5.0, 10.0):
    gap = bloch_shift(eta) + EULER + math.log(eta)
    assert gap < 0 and abs(gap + 1 / (12 * eta ** 2)) < 1 / (60 * eta ** 4)

# Close plus distant parts must not depend on the joining distance
y_join, eta_join = 1e8, 5.0
for n_join in (2000, 30000):
    close = np.sum(n[:n_join] / (n[:n_join] ** 2 + eta_join ** 2))
    x0 = 2 * n_join / y_join
    joined = close + x0 * k0(x0) * k1(x0)
    assert abs(joined - math.log(y_join) - bloch_shift(eta_join)) < 1e-3


# Bethe end: Born excitation sum of a three-dimensional quantum oscillator
def born_oscillator(y):
    level = np.arange(2, int(3 * y))
    return 0.5 * (exp1(1 / y) + np.sum(
        gammaincc(level - 1, level ** 2 / y) / (level - 1)))


y_born = 2000.0
L_born = born_oscillator(y_born)
orbital_coefficient = y_born * (L_born - math.log(y_born))
# mean square orbital speed of this oscillator is 3 v^2/y
assert abs(orbital_coefficient + 3) < 0.1


# Bohr end: trajectories of a classical bound electron, m = v = q e^2 = 1
def energy_transfer(b, xi, sign):
    scale, t_end = max(b, 1.0), 25 * xi
    tau_end = math.asinh(t_end / scale)
    r3_end = (t_end ** 2 + b ** 2) ** 1.5
    x_eq = sign * xi ** 2 * t_end / r3_end
    y_eq = sign * xi ** 2 * b / r3_end

    def rhs(tau, state):
        px, py, vx, vy = state.tolist()
        dx, dy = scale * math.sinh(tau) - px, b - py
        w = scale * math.cosh(tau)
        pull = sign / (dx * dx + dy * dy) ** 1.5
        return [w * vx, w * vy, w * (pull * dx - px / xi ** 2),
                w * (pull * dy - py / xi ** 2)]

    path = solve_ivp(rhs, (-tau_end, tau_end), [-x_eq, y_eq, 0.0, 0.0],
                     method='DOP853', rtol=1e-7, atol=1e-9, max_step=0.3)
    assert path.success
    px, py, vx, vy = path.y[:, -1]
    return 0.5 * (vx ** 2 + vy ** 2
                  + ((px - x_eq) ** 2 + (py - y_eq) ** 2) / xi ** 2)


def classical_log(xi, sign):
    b_min, b_max = 0.3, 6 * xi
    nodes, wts = np.polynomial.legendre.leggauss(22)
    half = 0.5 * math.log(b_max / b_min)
    impact = np.exp(math.log(b_min) + half * (nodes + 1))
    total = sum(w * b * b * energy_transfer(b, xi, sign) / 2
                for w, b in zip(wts, impact))
    # innermost collisions are free Rutherford collisions
    return 0.5 * math.log(1 + b_min ** 2) + half * total


xi_test = 400.0
L_attract = classical_log(xi_test, +1)
L_repel = classical_log(xi_test, -1)
L_mean = 0.5 * (L_attract + L_repel)
assert abs(L_mean - math.log(BOHR_FACTOR * xi_test)) < 0.01
assert L_attract > L_repel

# Worked example: gold ions in silicon, rough inputs
hartree = const.physical_constants['Hartree energy in eV'][0]
bohr_nm = const.physical_constants['Bohr radius'][0] * 1e9
mass_unit = const.physical_constants[
    'atomic mass constant energy equivalent in MeV'][0]
energy_per_u, charge, Z_gold = 11.0, 55.0, 79
I_eV, atoms_nm3, Z_si = 170.0, 50.0, 14


def speed_ratio(mev_per_u):
    gamma = 1 + mev_per_u / mass_unit
    return math.sqrt(1 - 1 / gamma ** 2) / const.alpha


def logs(u, q):
    y = 2 * u ** 2 * hartree / I_eV
    xi = u ** 3 * hartree / (q * I_eV)
    eta = q / u
    bethe = math.log(y)
    return y, xi, eta, bethe, bethe + bloch_shift(eta), math.log(
        BOHR_FACTOR * xi)


def prefactor(u, q):  # keV/nm
    return (4 * math.pi * q ** 2 * Z_si * atoms_nm3
            * hartree * bohr_nm ** 2 / u ** 2 / 1000)


u = speed_ratio(energy_per_u)
beta = u * const.alpha
y, xi, eta, L_bethe, L_bloch, L_bohr = logs(u, charge)
S0 = prefactor(u, charge)
coulomb = charge * const.e ** 2 / (4 * math.pi * const.epsilon_0)
S0_si = (4 * math.pi * coulomb ** 2 * Z_si * atoms_nm3 * 1e27
         / (const.m_e * (beta * const.c) ** 2)) / const.e * 1e-12
assert abs(S0_si / S0 - 1) < 1e-6

L_ion = classical_log(xi, +1)
L_anti = classical_log(xi, -1)
stripped = Z_gold * (1 - math.exp(-u / Z_gold ** (2 / 3)))
bare = logs(u, Z_gold)
S_bare = prefactor(u, Z_gold) * bare[4]

silicon = gto.M(atom='Si 0 0 0', basis='cc-pvdz', spin=2, verbose=0)
atom = scf.UHF(silicon)
atom.kernel()
kinetic = float(np.einsum('sij,ji->', np.asarray(atom.make_rdm1()),
                          silicon.intor('int1e_kin')))
assert abs(kinetic / -atom.e_tot - 1) < 0.01
# Born coefficient 1; averaging the Bloch drag at this eta gives about 1.5
orbital_shift = -2 * kinetic / Z_si / u ** 2
E_1s = -float(atom.mo_energy[0][0]) * hartree
xi_1s = xi * I_eV / E_1s
# Bethe term only; with Dirac phase shifts in the close collisions, a point
# charge of 55 at this speed has a total relativistic addition of about 0.08
relativity = -math.log(1 - beta ** 2) - beta ** 2

u_boron = speed_ratio(1.0 / 11)
boron = logs(u_boron, 5.0)

print(f"Bohr factor 2 exp(-gamma): {BOHR_FACTOR:.5f}")
print(f"Largest error of Coulomb phase test (sin^2): {phase_error:.4f}")
for e in (0.1, 0.5, 1.0, 2.0, 5.0, 10.0):
    print(f"eta {e:4.1f}: Bloch shift {bloch_shift(e):.5f}, L_Bloch-L_Bohr "
          f"{bloch_shift(e) + EULER + math.log(e):.5f}")
print(f"Born oscillator, y = {y_born:.0f}: L {L_born:.5f}, "
      f"ln y {math.log(y_born):.5f}")
print(f"Born oscillator, y*(L - ln y): {orbital_coefficient:.3f}")
print(f"Trajectories, xi = {xi_test:.0f}: L attractive {L_attract:.4f}, "
      f"repulsive {L_repel:.4f}")
print(f"Trajectories, mean L: {L_mean:.4f}; "
      f"Bohr formula {math.log(BOHR_FACTOR * xi_test):.4f}")
print(f"Factor from trajectories exp(L)/xi: {math.exp(L_mean) / xi_test:.4f}")
print("--- gold ion in silicon ---")
print(f"Energy per mass unit: {energy_per_u:.1f} MeV/u")
print(f"Charge used: {charge:.0f}; stripping estimate: {stripped:.1f}")
print(f"I: {I_eV:.0f} eV; atom density: {atoms_nm3:.0f} nm^-3")
print(f"Electrons per silicon atom: {Z_si}")
print(f"Speed v/v0: {u:.3f}; v/c: {beta:.4f}")
print(f"eta: {eta:.3f}; 2mv^2/I: {y:.1f}; xi: {xi:.2f}")
print(f"Prefactor of L: {S0:.3f} keV/nm")
print(f"L Bethe: {L_bethe:.4f}; Bloch: {L_bloch:.4f}; Bohr: {L_bohr:.4f}")
print(f"L_Bloch-L_Bohr: {L_bloch - L_bohr:.5f}; "
      f"-1/(12 eta^2): {-1 / (12 * eta ** 2):.5f}")
print(f"S Bethe: {S0 * L_bethe:.2f} keV/nm")
print(f"S Bloch: {S0 * L_bloch:.2f} keV/nm")
print(f"S Bohr: {S0 * L_bohr:.2f} keV/nm")
print("--- neglected effects, same example ---")
print(f"Trajectory L, positive ion: {L_ion:.3f}; negative: {L_anti:.3f}")
print(f"Trajectory L minus Bohr L, positive ion: {L_ion - L_bohr:.3f}")
print(f"Silicon UHF/cc-pVDZ kinetic energy: {kinetic:.2f} hartree")
print(f"Orbital-motion shift of Born L only, -<v_e^2>/v^2: {orbital_shift:.3f}")
print(f"Silicon 1s UHF orbital energy: {-E_1s:.0f} eV; xi for 1s: {xi_1s:.2f}")
print(f"Bare gold, charge {Z_gold}: eta {bare[2]:.3f}, L Bloch {bare[4]:.4f}")
print(f"S Bloch, bare gold: {S_bare:.2f} keV/nm")
print(f"Ratio bare gold to charge used: {S_bare / (S0 * L_bloch):.3f}")
print(f"Relativistic term of the Bethe logarithm alone: {relativity:.6f}")
print("--- 1 MeV boron (11 u, bare charge 5) in silicon ---")
print(f"v/v0: {u_boron:.3f}; eta: {boron[2]:.3f}; xi: {boron[1]:.3f}")
print(f"L Bethe: {boron[3]:.3f}; Bloch: {boron[4]:.3f}; Bohr: {boron[5]:.3f}")
print("tests ok")
```

It prints:

```
Bohr factor 2 exp(-gamma): 1.12292
Largest error of Coulomb phase test (sin^2): 0.0049
eta  0.1: Bloch shift -0.01192, L_Bloch-L_Bohr -1.73729
eta  0.5: Bloch shift -0.24833, L_Bloch-L_Bohr -0.36426
eta  1.0: Bloch shift -0.67187, L_Bloch-L_Bohr -0.09465
eta  2.0: Bloch shift -1.29181, L_Bloch-L_Bohr -0.02144
eta  5.0: Bloch shift -2.19000, L_Bloch-L_Bohr -0.00335
eta 10.0: Bloch shift -2.88063, L_Bloch-L_Bohr -0.00083
Born oscillator, y = 2000: L 7.59940, ln y 7.60090
Born oscillator, y*(L - ln y): -3.006
Trajectories, xi = 400: L attractive 6.1640, repulsive 6.0490
Trajectories, mean L: 6.1065; Bohr formula 6.1074
Factor from trajectories exp(L)/xi: 1.1219
--- gold ion in silicon ---
Energy per mass unit: 11.0 MeV/u
Charge used: 55; stripping estimate: 53.6
I: 170 eV; atom density: 50 nm^-3
Electrons per silicon atom: 14
Speed v/v0: 20.875; v/c: 0.1523
eta: 2.635; 2mv^2/I: 139.5; xi: 26.48
Prefactor of L: 4.653 keV/nm
L Bethe: 4.9381; Bloch: 3.3800; Bohr: 3.3922
L_Bloch-L_Bohr: -0.01219; -1/(12 eta^2): -0.01201
S Bethe: 22.98 keV/nm
S Bloch: 15.73 keV/nm
S Bohr: 15.78 keV/nm
--- neglected effects, same example ---
Trajectory L, positive ion: 3.793; negative: 3.027
Trajectory L minus Bohr L, positive ion: 0.401
Silicon UHF/cc-pVDZ kinetic energy: 288.85 hartree
Orbital-motion shift of Born L only, -<v_e^2>/v^2: -0.095
Silicon 1s UHF orbital energy: -1872 eV; xi for 1s: 2.40
Bare gold, charge 79: eta 3.784, L Bloch 3.0242
S Bloch, bare gold: 29.03 keV/nm
Ratio bare gold to charge used: 1.846
Relativistic term of the Bethe logarithm alone: 0.000274
--- 1 MeV boron (11 u, bare charge 5) in silicon ---
v/v0: 1.914; eta: 2.612; xi: 0.225
L Bethe: 0.160; Bloch: -1.390; Bohr: -1.377
tests ok
```
